# Polar Ge/GaAs(001) interfaces: how the mixed plane shifts the band lineup: a numerical check

```python
"""
Result under test: two neutral Ge/GaAs(001) interfaces with one half-mixed plane
(Ge+Ga or Ge+As) have electron-energy lineups U(GaAs)-U(Ge) that differ by
    U(As-mixed) - U(Ga-mixed) = pi e^2 / (a eps)       (Gaussian units)
a: lattice constant, eps: macroscopic electronic dielectric constant,
d = a/4: plane spacing, sigma = 2/a^2: atoms per area in one plane.
Core charges relative to Ge: Ga -1, As +1. Lengths in nm, energies in eV.
The screening test uses a one-dimensional Hartree model crystal (one filled band).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, circulant

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # e^2 in eV nm
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m, eV nm^2
a = 0.565
d = a / 4
sigma = 2 / a**2
bare_formula = np.pi * e2 / a


# ---------- bare electrostatics, summed plane by plane ----------
def bare_lineup_and_slope(first_charge, second_charge, planes=40):
    """Electron energy averaged over 2d deep in GaAs, with zero field in Ge."""
    charges = second_charge * (-1.0) ** np.arange(-1, planes - 1)
    charges[0] = first_charge
    sites = d * np.arange(planes)

    def window_mean(start):
        z = np.linspace(start, start + 2 * d, 401)
        distance = np.maximum(z[:, None] - sites[None, :], 0)
        energy = 4 * np.pi * e2 * sigma * distance @ charges
        return np.trapezoid(energy, z) / (2 * d) if hasattr(np, "trapezoid") \
            else np.trapz(energy, z) / (2 * d)

    near, far = window_mean(20 * d), window_mean(22 * d)
    return near, (far - near) / (2 * d)


# charges after the first plane alternate, beginning with second_charge
check_charges = 1.0 * (-1.0) ** np.arange(-1, 3)
assert check_charges[1] == 1.0 and check_charges[2] == -1.0
bare_ga, slope_ga = bare_lineup_and_slope(-0.5, 1.0)
bare_as, slope_as = bare_lineup_and_slope(0.5, -1.0)
assert abs(slope_ga) < 1e-8 and abs(slope_as) < 1e-8
assert abs(bare_as - bare_ga - bare_formula) < 1e-6 * bare_formula
for fraction in (0.3, 0.51, 1.0):
    slope = bare_lineup_and_slope(-fraction, 1.0)[1]
    expected = 4 * np.pi * e2 * sigma * (0.5 - fraction)
    assert abs(slope - expected) < 1e-6 * abs(expected)

# ---------- lateral potential of a checkerboard mixed plane ----------
side = a / np.sqrt(2)
index = np.arange(-250, 251)
ix, iy = np.meshgrid(index, index)
radius2 = (ix**2 + iy**2) * side**2
smooth_window = np.exp(-radius2 / (60 * side) ** 2)
site_charge = 0.5 * (1 - 2 * ((ix + iy) % 2))
lateral_sum = e2 * np.sum(site_charge * smooth_window / np.sqrt(radius2 + a**2))
lateral_formula = 4 * e2 / a * np.exp(-2 * np.pi)
assert abs(lateral_sum / lateral_formula - 1) < 0.01

# ---------- model crystal: grid Hamiltonian, one filled band ----------
points = 6                        # grid points per plane spacing
step = d / points
hop = kinetic / step**2
host_component = 1.8              # eV, Fourier component of the host potential
weight = 4 * sigma                # electrons per area in the filled band
host_cell = -2 * host_component * np.cos(2 * np.pi * np.arange(points) / points)


def bloch_hamiltonians(k):
    h = np.zeros((len(k), points, points), complex)
    for j in range(points):
        nxt = (j + 1) % points
        h[:, j, j] = 2 * hop + host_cell[j]
        h[:, j, nxt] = -hop * np.exp(1j * k * step)
        h[:, nxt, j] = -hop * np.exp(-1j * k * step)
    return h


def macroscopic_epsilon(num_k=1200):
    """Small-wavevector dielectric constant, local fields included."""
    q = 2 * np.pi / (num_k * d)
    k = q * np.arange(num_k)
    e_k, u_k = np.linalg.eigh(bloch_hamiltonians(k))
    e_kq, u_kq = np.linalg.eigh(bloch_hamiltonians(k + q))
    pair = u_k[:, :, 0].conj()[:, :, None] * u_kq[:, :, 1:]
    inverse_gap = 1 / (e_k[:, 0][:, None] - e_kq[:, 1:])
    chi = 2 * weight / num_k * np.einsum(
        "kic,kc,kjc->ij", pair, inverse_gap, pair.conj())
    laplace = np.zeros((points, points), complex)
    for j in range(points):
        laplace[j, j] = -2
        laplace[j, (j + 1) % points] = np.exp(1j * q * step)
        laplace[j, (j - 1) % points] = np.exp(-1j * q * step)
    coulomb = np.linalg.inv(laplace / step**2) * 4 * np.pi * e2 / step
    # an added electron raises the electron energy: U = -(Laplacian)^-1 ...
    coulomb = -coulomb
    total = np.linalg.solve(np.eye(points) - coulomb @ chi, np.ones(points))
    gap = e_k[:, 1].min() - e_k[:, 0].max()
    return 1 / np.mean(total).real, gap


eps_model, gap_model = macroscopic_epsilon()
assert eps_model > 1 and gap_model > 0

# ---------- large supercell of the same model ----------
planes = 96
size = planes * points
host = np.tile(host_cell, planes)
base = np.diag(host + 2 * hop)
rows = np.arange(size)
base[rows, (rows + 1) % size] = -hop
base[(rows + 1) % size, rows] = -hop
phase = 2 * np.pi * np.arange(size) / size
stiffness = (2 - 2 * np.cos(phase)) / step**2
kernel = np.zeros(size)
kernel[1:] = 4 * np.pi * e2 / (step * stiffness[1:])
coulomb_matrix = circulant(np.fft.ifft(kernel).real)

energies, states = eigh(base)
host_density = weight * np.sum(states[:, :planes] ** 2, axis=1)
response = np.zeros((size, size))
empty = states[:, planes:]
for v in range(planes):
    scaled = states[:, v][:, None] * empty
    scaled *= np.sqrt(2 * weight / (energies[planes:] - energies[v]))
    response -= scaled @ scaled.T
inverse_dielectric = np.linalg.inv(np.eye(size) - coulomb_matrix @ response)


def on_grid(plane_charges):
    sheet = np.zeros(size)
    sheet[::points] = sigma * plane_charges
    return sheet


def plateau_difference(energy):
    """Average over 2d at the slab centre minus the same at the Ge centre."""
    w = np.ones(2 * points + 1)
    w[0] = w[-1] = 0.5
    w /= w.sum()
    offset = np.arange(-points, points + 1)
    centre = planes // 2 * points
    return w @ energy[centre + offset] - w @ energy[offset % size]


def self_consistent_lineup(core):
    energy = -inverse_dielectric @ (coulomb_matrix @ core)
    for _ in range(60):
        filled = eigh(base + np.diag(energy), subset_by_index=[0, planes - 1])[1]
        density = weight * np.sum(filled**2, axis=1)
        residual = coulomb_matrix @ (density - host_density - core) - energy
        if np.max(np.abs(residual)) < 1e-7:
            return plateau_difference(energy)
        energy = energy + inverse_dielectric @ residual
    raise AssertionError("self-consistency not reached")


# half a proton per atom moved by one plane spacing, at both slab faces
moved = np.zeros(planes)
moved[[24, 72]] = -0.5
moved[[25, 71]] = 0.5
moved_step = -plateau_difference(
    -inverse_dielectric @ (coulomb_matrix @ on_grid(moved)))
model_formula = bare_formula / eps_model
assert abs(moved_step / model_formula - 1) < 0.01

# GaAs slab with both faces Ga-mixed; the reversed charges give As-mixed faces
slab = np.zeros(planes)
slab[24:73] = -((-1.0) ** np.arange(49))
slab[[24, 72]] = -0.5
assert abs(slab.sum()) < 1e-12
strengths = (0.25, 0.5, 1.0)
differences, averages = [], []
for strength in strengths:
    ga_mixed = self_consistent_lineup(on_grid(strength * slab))
    as_mixed = self_consistent_lineup(on_grid(-strength * slab))
    differences.append(as_mixed - ga_mixed)
    averages.append((as_mixed + ga_mixed) / 2)
deviations = [diff / (s * model_formula) - 1
              for diff, s in zip(differences, strengths)]
average_order = np.log2(abs(averages[1] / averages[0]))
assert abs(deviations[0]) < 0.02
assert abs(deviations[2]) < 0.15
assert abs(average_order - 2) < 0.2

# ---------- worked example: rough Ge/GaAs values ----------
eps_ge, eps_gaas, eps_gaas_static = 16.0, 11.0, 13.0
eps_mean = 2 / (1 / eps_ge + 1 / eps_gaas)
shift = bare_formula / eps_mean
mismatch = 1e-3                   # rough relative lattice mismatch
eps_temperature = 1e-4            # rough relative change of eps per K
composition_error = 0.01
gap_gaas = 1.4                    # eV, rough
breakdown = 0.4                   # MV/cm, rough
field_scale = 4 * np.pi * e2 * sigma / eps_gaas_static * 10   # MV/cm
field_error = field_scale * composition_error
field_abrupt = field_scale * 0.5

print(f"e^2 (Gaussian) = {e2:.5f} eV nm")
print(f"lattice constant a = {a:.3f} nm")
print(f"plane spacing a/4 = {d:.5f} nm")
print(f"atoms per area in a plane = {sigma:.3f} nm^-2")
print(f"bare lineup, Ga-mixed = {bare_ga:.4f} eV")
print(f"bare lineup, As-mixed = {bare_as:.4f} eV")
print(f"bare difference pi e^2/a = {bare_formula:.4f} eV")
print(f"MODEL: host Fourier component = {host_component:.2f} eV")
print(f"MODEL: band gap = {gap_model:.3f} eV")
print(f"MODEL: eps from Bloch cell = {eps_model:.3f}")
print(f"MODEL: pi e^2/(a eps) = {model_formula:.4f} eV")
print(f"MODEL: half-proton transfer step = {moved_step:.4f} eV")
for s, diff, avg, dev in zip(strengths, differences, averages, deviations):
    print(f"MODEL: charge scale {s:.2f}: difference = {diff:.5f} eV, "
          f"average = {avg:.5f} eV, deviation = {100 * dev:.2f} %")
print(f"MODEL: order of average lineup = {average_order:.3f}")
print(f"rough electronic eps: Ge = {eps_ge:.0f}, GaAs = {eps_gaas:.0f}")
print(f"eps from mean of 1/eps = {eps_mean:.2f}")
print(f"EXAMPLE: lineup difference = {shift:.3f} eV")
print(f"EXAMPLE: lineup difference = {shift * const.e * 1e19:.3f} e-19 J")
print(f"difference with eps of Ge = {bare_formula / eps_ge:.3f} eV")
print(f"difference with eps of GaAs = {bare_formula / eps_gaas:.3f} eV")
print(f"difference with rough static eps of GaAs ({eps_gaas_static:.0f}) = "
      f"{bare_formula / eps_gaas_static:.3f} eV")
print(f"model full-charge deviation times example difference (not a correction to it) = {1000 * shift * deviations[2]:.1f} meV")
print(f"rough lattice mismatch {100 * mismatch:.1f} %: "
      f"change = {1000 * shift * mismatch:.2f} meV")
print(f"eps drift {eps_temperature:.0e} per K (rough) over 300 K: "
      f"change = {1000 * shift * eps_temperature * 300:.1f} meV")
print(f"checkerboard potential at height a, bare sum = {1000 * lateral_sum:.3f} meV")
print(f"checkerboard potential, bare formula = {1000 * lateral_formula:.3f} meV")
print(f"checkerboard potential / eps = {1000 * lateral_sum / eps_mean:.3f} meV")
print(f"abrupt interface: field in GaAs = {field_abrupt:.1f} MV/cm")
print(f"composition error {composition_error:.2f}: field = {field_error:.3f} MV/cm")
print(f"distance to use up rough gap {gap_gaas:.1f} eV = "
      f"{gap_gaas / (field_error / 10):.1f} nm")
print(f"composition error reaching rough breakdown {breakdown:.1f} MV/cm = "
      f"{breakdown / field_scale:.4f}")
print(f"thermal energy at 300 K = {1000 * const.k * 300 / const.e:.2f} meV")
print("OK")
```

Running it gives:

```
e^2 (Gaussian) = 1.43996 eV nm
lattice constant a = 0.565 nm
plane spacing a/4 = 0.14125 nm
atoms per area in a plane = 6.265 nm^-2
bare lineup, Ga-mixed = -4.0033 eV
bare lineup, As-mixed = 4.0033 eV
bare difference pi e^2/a = 8.0067 eV
MODEL: host Fourier component = 1.80 eV
MODEL: band gap = 3.599 eV
MODEL: eps from Bloch cell = 12.619
MODEL: pi e^2/(a eps) = 0.6345 eV
MODEL: half-proton transfer step = 0.6344 eV
MODEL: charge scale 0.25: difference = 0.15803 eV, average = -0.00248 eV, deviation = -0.37 %
MODEL: charge scale 0.50: difference = 0.31272 eV, average = -0.01002 eV, deviation = -1.42 %
MODEL: charge scale 1.00: difference = 0.59913 eV, average = -0.04149 eV, deviation = -5.57 %
MODEL: order of average lineup = 2.013
rough electronic eps: Ge = 16, GaAs = 11
eps from mean of 1/eps = 13.04
EXAMPLE: lineup difference = 0.614 eV
EXAMPLE: lineup difference = 0.984 e-19 J
difference with eps of Ge = 0.500 eV
difference with eps of GaAs = 0.728 eV
difference with rough static eps of GaAs (13) = 0.616 eV
model full-charge deviation times example difference (not a correction to it) = -34.2 meV
rough lattice mismatch 0.1 %: change = 0.61 meV
eps drift 1e-04 per K (rough) over 300 K: change = 18.4 meV
checkerboard potential at height a, bare sum = 19.057 meV
checkerboard potential, bare formula = 19.038 meV
checkerboard potential / eps = 1.462 meV
abrupt interface: field in GaAs = 43.6 MV/cm
composition error 0.01: field = 0.872 MV/cm
distance to use up rough gap 1.4 eV = 16.1 nm
composition error reaching rough breakdown 0.4 MV/cm = 0.0046
thermal energy at 300 K = 25.85 meV
OK
```
